# Free-carrier index, absorption and π-phase length in silicon from the Drude model: test program

```python
"""Free-carrier index and absorption change of silicon at 1550 nm.

Result under test, summed over electrons and holes:
  index change      dn = -density e^2 / (2 n eps0 m omega^2)
  absorption change da =  density e^2 / (n c eps0 m omega^2 tau)
  pi-phase length   L  =  wavelength / (2 |dn|)
n: index without carriers; m: conductivity mass; tau = m mobility / e.
The time factor is exp(-i omega t), and da refers to optical power.
The formulas are compared with a time integration of the equation of
motion followed by the complex index without expansion.
Silicon parameters and Soref-Bennett coefficients are empirical inputs.
"""
import numpy as np
from scipy.constants import c, e, epsilon_0, hbar, k, m_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

wavelength = 1550e-9
omega = 2 * np.pi * c / wavelength
wave_number = omega / c
index = 3.5
temperature = 300.0
density_cm = 1e18
density = density_cm * 1e6
mass_long, mass_trans = 0.92, 0.19
mass = {"electron": 3 / (1 / mass_long + 2 / mass_trans), "hole": 0.39}
mobility_cm = {"electron": 300.0, "hole": 150.0}
carriers = ("electron", "hole")
tau = {q: mass[q] * m_e * mobility_cm[q] * 1e-4 / e for q in carriers}


def plasma_term(number, mass_ratio):
    """Squared plasma frequency over omega squared (vacuum permittivity)."""
    return number * e**2 / (epsilon_0 * mass_ratio * m_e * omega**2)


def integrated_response(theta):
    """Steady velocity in units force/(m omega), from time integration."""
    start = 2 * np.pi * np.ceil(20 * theta / (2 * np.pi))
    times = start + 2 * np.pi * np.arange(64) / 64
    run = solve_ivp(lambda s, v: np.cos(s) - v / theta, (0, times[-1]),
                    [0.0], method="DOP853", t_eval=times,
                    rtol=1e-9, atol=1e-11, max_step=0.5)
    assert run.success
    velocity = run.y[0]
    return (2 * np.mean(velocity * np.cos(times))
            + 2j * np.mean(velocity * np.sin(times)))


def closed_response(theta):
    return 1 / (1 / theta - 1j)


def full_index(permittivity_change):
    return np.sqrt(index**2 + permittivity_change + 0j)


# Formulas under test.
dn = {q: -plasma_term(density, mass[q]) / (2 * index) for q in carriers}
da = {q: plasma_term(density, mass[q]) / (index * c * tau[q])
      for q in carriers}
dn_total, da_total = sum(dn.values()), sum(da.values())
length = wavelength / (2 * abs(dn_total))

# Valley average: mean acceleration for a field in an oblique direction.
field = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
acceleration = np.zeros(3)
for axis in np.vstack([np.eye(3), -np.eye(3)]):
    along = axis * (axis @ field)
    acceleration += (along / mass_long + (field - along) / mass_trans) / 6
assert np.allclose(acceleration, field / mass["electron"], rtol=1e-12)

# Equation of motion against the closed complex response.
response = {q: integrated_response(omega * tau[q]) for q in carriers}
for q in carriers:
    assert abs(response[q] - closed_response(omega * tau[q])) < 1e-6

# Unexpanded index; neglected terms are of relative size 1e-3 or less.
eps_change = sum(1j * response[q] * plasma_term(density, mass[q])
                 for q in carriers)
exact = full_index(eps_change)
exact_dn = exact.real - index
exact_da = 2 * wave_number * exact.imag
assert abs(dn_total / exact_dn - 1) < 2e-3
assert abs(da_total / exact_da - 1) < 2e-3

# Energy balance for unit field amplitude: absorbed power / intensity.
absorbed = sum(density * e**2 / (mass[q] * m_e * omega)
               * response[q].real / 2 for q in carriers)
intensity = exact.real * c * epsilon_0 / 2
energy_da = absorbed / intensity
assert abs(energy_da / exact_da - 1) < 1e-8
assert abs(energy_da / da_total - 1) < 2e-3


# Length at which the propagated fields are in antiphase, and its loss.
def field_ratio(distance):
    return np.exp(1j * wave_number * (exact - index) * distance)


exact_length = brentq(lambda x: field_ratio(x).imag,
                      0.5 * length, 1.5 * length)
exact_loss = -10 * np.log10(abs(field_ratio(exact_length))**2)
to_db = 10 * np.log10(np.e)
loss = to_db * da_total * length
assert field_ratio(exact_length).real < 0
assert abs(exact_length / length - 1) < 2e-3
assert abs(exact_loss / loss - 1) < 4e-3

# One carrier type: linear index change, loss over pi free of density.
for q in carriers:
    for number in (0.1 * density, density, 10 * density):
        single = full_index(1j * response[q] * plasma_term(number, mass[q]))
        shift = abs(single.real - index)
        attenuation = 2 * wave_number * single.imag * np.pi
        attenuation /= wave_number * shift
        # Second-order index terms reach about 2e-3 at the top density.
        assert abs(shift / (abs(dn[q]) * number / density) - 1) < 5e-3
        assert abs(attenuation / (wavelength / (c * tau[q])) - 1) < 5e-3


# Soref-Bennett fits: densities in cm^-3, absorption in cm^-1.
def fitted_dn(number_cm):
    return {"electron": -8.8e-22 * number_cm,
            "hole": -8.5e-18 * number_cm**0.8}


fit_dn = fitted_dn(density_cm)
fit_da = {"electron": 8.5e-18 * density_cm, "hole": 6.0e-18 * density_cm}
fit_dn_total, fit_da_total = sum(fit_dn.values()), sum(fit_da.values())
fit_length = wavelength / (2 * abs(fit_dn_total))
fit_loss = to_db * fit_da_total * 100 * fit_length

# Scattering alone cannot raise the Drude hole index change to the fit.
scan = closed_response(np.logspace(-2, 4, 601))
scan_dn = full_index(1j * scan * plasma_term(density, mass["hole"])).real
largest_hole_shift = np.max(index - scan_dn)
assert largest_hole_shift < abs(fit_dn["hole"])

# Masses matching the fitted index; times matching the fitted absorption.
match_mass = {q: mass[q] * dn[q] / fit_dn[q] for q in carriers}
match_tau = {q: tau[q] * da[q] / (100 * fit_da[q]) for q in carriers}
for q in carriers:
    trial = full_index(1j * response[q]
                       * plasma_term(density, match_mass[q]))
    assert abs((trial.real - index) / fit_dn[q] - 1) < 2e-3
    trial = full_index(1j * closed_response(omega * match_tau[q])
                       * plasma_term(density, mass[q]))
    # The neglected 1/(omega tau)^2 is near one percent here.
    assert abs(2 * wave_number * trial.imag / (100 * fit_da[q]) - 1) < 0.02

print(f"Wavelength: {wavelength * 1e9:.0f} nm")
print(f"Angular frequency: {omega:.4e} rad/s")
print(f"Photon energy: {hbar * omega / e:.3f} eV")
print(f"Photon energy / kT at {temperature:.0f} K: "
      f"{hbar * omega / (k * temperature):.1f}")
print(f"Density of each carrier: {density_cm:.1e} cm^-3")
print(f"Index without carriers (input): {index:.1f}")
print(f"Valley masses long, trans (input): {mass_long}, {mass_trans} m0")
for q in carriers:
    print(f"{q}: conductivity mass {mass[q]:.3f} m0")
    print(f"{q}: mobility (input) {mobility_cm[q]:.0f} cm^2/(V s)")
    print(f"{q}: tau {tau[q] * 1e15:.1f} fs, "
          f"omega tau {omega * tau[q]:.1f}")
    print(f"{q}: plasma term {plasma_term(density, mass[q]):.3e}")
    print(f"{q}: index change Drude {dn[q]:.3e}, fit {fit_dn[q]:.3e}")
    print(f"{q}: index ratio Drude/fit {dn[q] / fit_dn[q]:.2f}")
    print(f"{q}: absorption Drude {da[q] / 100:.2f}, "
          f"fit {fit_da[q]:.2f} cm^-1")
    print(f"{q}: absorption ratio Drude/fit "
          f"{da[q] / (100 * fit_da[q]):.2f}")
    print(f"{q}: mass matching fitted index {match_mass[q]:.3f} m0")
    print(f"{q}: tau matching fitted absorption "
          f"{match_tau[q] * 1e15:.1f} fs")
    single_loss = to_db * wavelength / (c * tau[q])
    single_fit = to_db * 100 * fit_da[q] * wavelength / (2 * abs(fit_dn[q]))
    print(f"{q} alone: loss over pi Drude {single_loss:.2f}, "
          f"fit {single_fit:.2f} dB")
print(f"Total index change, Drude formula: {dn_total:.3e}")
print(f"Total index change, unexpanded: {exact_dn:.3e}")
print(f"Total index change, fit: {fit_dn_total:.3e}")
print(f"Total index ratio Drude/fit: {dn_total / fit_dn_total:.2f}")
print(f"Total absorption, Drude formula: {da_total / 100:.2f} cm^-1")
print(f"Total absorption, unexpanded: {exact_da / 100:.2f} cm^-1")
print(f"Total absorption, fit: {fit_da_total:.2f} cm^-1")
print(f"Total absorption ratio Drude/fit: "
      f"{da_total / (100 * fit_da_total):.2f}")
print(f"Pi length, Drude formula: {length * 1e6:.1f} um")
print(f"Pi length, field-ratio root: {exact_length * 1e6:.1f} um")
print(f"Pi length, fit: {fit_length * 1e6:.1f} um")
print(f"Pi length in mm, Drude and fit: {length * 1e3:.3f}, "
      f"{fit_length * 1e3:.3f} mm")
print(f"Loss over pi length, Drude: {loss:.2f} dB")
print(f"Loss over pi length, fit: {fit_loss:.2f} dB")
print(f"Largest Drude hole shift for any tau: {largest_hole_shift:.3e}")
low_cm = 0.1 * density_cm
low_drude, low_fit = 0.1 * dn["hole"], fitted_dn(low_cm)["hole"]
print(f"Hole index change at {low_cm:.0e} cm^-3: "
      f"Drude {low_drude:.2e}, fit {low_fit:.2e}")
print(f"Hole index ratio Drude/fit there: {low_drude / low_fit:.2f}")
print("PASS")
```

Running it gives:

```
Wavelength: 1550 nm
Angular frequency: 1.2153e+15 rad/s
Photon energy: 0.800 eV
Photon energy / kT at 300 K: 30.9
Density of each carrier: 1.0e+18 cm^-3
Index without carriers (input): 3.5
Valley masses long, trans (input): 0.92, 0.19 m0
electron: conductivity mass 0.258 m0
electron: mobility (input) 300 cm^2/(V s)
electron: tau 44.1 fs, omega tau 53.5
electron: plasma term 8.342e-03
electron: index change Drude -1.192e-03, fit -8.800e-04
electron: index ratio Drude/fit 1.35
electron: absorption Drude 1.80, fit 8.50 cm^-1
electron: absorption ratio Drude/fit 0.21
electron: mass matching fitted index 0.350 m0
electron: tau matching fitted absorption 9.4 fs
electron alone: loss over pi Drude 0.51, fit 3.25 dB
hole: conductivity mass 0.390 m0
hole: mobility (input) 150 cm^2/(V s)
hole: tau 33.3 fs, omega tau 40.4
hole: plasma term 5.526e-03
hole: index change Drude -7.894e-04, fit -2.135e-03
hole: index ratio Drude/fit 0.37
hole: absorption Drude 1.58, fit 6.00 cm^-1
hole: absorption ratio Drude/fit 0.26
hole: mass matching fitted index 0.144 m0
hole: tau matching fitted absorption 8.8 fs
hole alone: loss over pi Drude 0.68, fit 0.95 dB
Total index change, Drude formula: -1.981e-03
Total index change, unexpanded: -1.981e-03
Total index change, fit: -3.015e-03
Total index ratio Drude/fit: 0.66
Total absorption, Drude formula: 3.39 cm^-1
Total absorption, unexpanded: 3.39 cm^-1
Total absorption, fit: 14.50 cm^-1
Total absorption ratio Drude/fit: 0.23
Pi length, Drude formula: 391.2 um
Pi length, field-ratio root: 391.3 um
Pi length, fit: 257.0 um
Pi length in mm, Drude and fit: 0.391, 0.257 mm
Loss over pi length, Drude: 0.58 dB
Loss over pi length, fit: 1.62 dB
Largest Drude hole shift for any tau: 7.895e-04
Hole index change at 1e+17 cm^-3: Drude -7.89e-05, fit -3.38e-04
Hole index ratio Drude/fit there: 0.23
PASS
```
